# Closed heat vortices from the viscous term in phonon heat flow: test program

```python
# Result under test: steady Fourier heat flux q = -kappa grad T has no curl,
# while q = -kappa grad T + ell^2 [lap q + c grad div q] gives
# lap(omega) = omega/ell^2 for omega = curl q, and allows closed heat vortices.
# Strip |y| <= a, width W = 2a; heat enters at y=-a and leaves at y=+a through
# facing contacts |x| < b; the walls are otherwise adiabatic.
# Lengths in micrometres; flux is per unit total heat current unless stated.
# k: wavenumber along x; p = sqrt(k^2 + 1/ell^2); slip: wall slip length.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

# ---- symbolic curl of both flux laws, arbitrary fields ----
X = sp.symbols('x y z')
kap, L, c = sp.symbols('kappa ell c', positive=True)
Tf = sp.Function('T')(*X)
Q = [sp.Function(n)(*X) for n in ('qx', 'qy', 'qz')]


def curl(v):
    return [sp.diff(v[(i + 2) % 3], X[(i + 1) % 3])
            - sp.diff(v[(i + 1) % 3], X[(i + 2) % 3]) for i in range(3)]


def lap(s):
    return sum(sp.diff(s, u, 2) for u in X)


div = sum(sp.diff(Q[i], X[i]) for i in range(3))
law = [Q[i] + kap * sp.diff(Tf, X[i])
       - L**2 * (lap(Q[i]) + c * sp.diff(div, X[i])) for i in range(3)]
for left, om in zip(curl(law), curl(Q)):
    assert sp.expand((left - om + L**2 * lap(om)).doit()) == 0
kT = 1 + Tf**3
assert all(sp.expand(e) == 0 for e in curl([kT * sp.diff(Tf, u) for u in X]))
kx = 1 + X[0]
assert any(sp.expand(e) != 0 for e in curl([kx * sp.diff(Tf, u) for u in X]))

# ---- example parameters: round, rough regime of SrTiO3 near 10 K ----
temp = 10.0          # K
speed = 5.0e3        # m/s
path_N, path_R = 0.1, 5.0    # um
W, b = 1.0, 0.25     # um
a = W / 2
power = 0.5          # W per metre of depth
path = 1 / (1 / path_N + 1 / path_R)
ell = np.sqrt(path * path_R / 5)
kB, hbar = const.k, const.hbar
wave = kB * temp / (hbar * speed)
debye = quad(lambda u: u**4 * np.exp(-u) / (1 - np.exp(-u))**2, 1e-9, 60)[0]
heat_cap = 3 * kB * wave**3 * debye / (2 * np.pi**2)
assert abs(heat_cap / (2 * np.pi**2 / 5 * kB * wave**3) - 1) < 1e-6
kappa = heat_cap * speed * path_R * 1e-6 / 3


# ---- kinetic response to a transverse force wave of wavenumber K ----
def kinetic_drag(K):
    rate = 1 / path
    J = quad(lambda m: (1 - m * m) / 4 * rate / (rate**2 + (K * m)**2),
             -1, 1, epsabs=1e-14, epsrel=1e-13)[0]
    return path_R / 3 * (1 / J - 3 / path_N)


K0 = 0.05
assert abs((kinetic_drag(K0) - 1) / K0**2 / ell**2 - 1) < 1e-3
drag_kin = kinetic_drag(np.pi / W)
drag_gk = 1 + (ell * np.pi / W)**2

# ---- wavenumber quadrature and contact profile cos^4(pi x / 2b) ----
gx, gw = np.polynomial.legendre.leggauss(24)
edges = np.linspace(0, 100 / a, 51)
half = (edges[1] - edges[0]) / 2
k = (edges[:-1, None] + half * (gx + 1)).ravel()
wk = np.tile(gw * half, 50)


def sinc(z):
    return np.sinc(z / np.pi)


kb = k * b
shape = (3 * sinc(kb) + 2 * (sinc(kb - np.pi) + sinc(kb + np.pi))
         + 0.5 * (sinc(kb - 2 * np.pi) + sinc(kb + 2 * np.pi))) / 3
weight = wk * shape / np.pi


def profile(x):
    return np.cos(np.pi * x / (2 * b))**4 / (0.75 * b)


assert abs(quad(profile, -b, b)[0] - 1) < 1e-10
assert abs(quad(lambda x: profile(x) * np.cos(k[300] * x), -b, b)[0]
           - shape[300]) < 1e-9


def modes(kk, length, slip=0.0):
    """p and the amplitudes of cosh(k y) and cosh(p y) in the flux q_y."""
    p = np.sqrt(kk**2 + 1 / length**2)
    sk = kk * np.tanh(kk * a) + slip * kk**2
    s_p = p * np.tanh(p * a) + slip * p**2
    return (p, s_p / (s_p - sk) / np.cosh(kk * a),
            -sk / (s_p - sk) / np.cosh(p * a))


# ---- mode formula against direct solution for flux and temperature ----
def direct_mode(kk, slip):
    def rhs(y, u):
        f, g, dg, th = u
        ddg = (g - kk * th) / ell**2 + kk**2 * g
        dth = -f + ell**2 * (-kk * dg - kk**2 * f)
        return np.vstack([-kk * g, dg, ddg, dth])

    def bc(lo, hi):
        return np.array([lo[0] - 1, hi[0] - 1,
                         lo[1] - slip * lo[2], hi[1] + slip * hi[2]])
    grid = np.linspace(-a, a, 41)
    sol = solve_bvp(rhs, bc, grid, np.ones((4, 41)), tol=1e-7,
                    max_nodes=20000)
    assert sol.success
    return sol.sol(0.2)[0]


for kk in (1.5, 5.0):
    for slip in (0.0, path):
        p1, A1, B1 = modes(kk, ell, slip)
        formula = A1 * np.cosh(kk * 0.2) + B1 * np.cosh(p1 * 0.2)
        assert abs(formula - direct_mode(kk, slip)) < 1e-5


def field(x, y, m):
    """Rows: thermal part, viscous part; columns: q_x, q_y."""
    p, A, B = m
    cs, sn = weight * np.cos(k * x), weight * np.sin(k * x)
    return np.array([[-np.sum(sn * A * np.sinh(k * y)),
                      np.sum(cs * A * np.cosh(k * y))],
                     [-np.sum(sn * B * p / k * np.sinh(p * y)),
                      np.sum(cs * B * np.cosh(p * y))]])


def vorticity(x, y, m):
    p, A, B = m
    return np.sum(weight * np.sin(k * x) * B * np.cosh(p * y) / k) / ell**2


main = modes(k, ell)
h = 0.004


def curl_fd(x, y):
    d = (field(x + h, y, main)[:, 1] - field(x - h, y, main)[:, 1]
         - field(x, y + h, main)[:, 0] + field(x, y - h, main)[:, 0])
    return d / (2 * h)


om, lap_om, om_thermal, om_formula = [], [], [], []
for x in (0.1, 0.2, 0.3, 0.5):
    y = 0.1
    mid = curl_fd(x, y)
    near = (curl_fd(x + h, y) + curl_fd(x - h, y)
            + curl_fd(x, y + h) + curl_fd(x, y - h))
    om.append(mid.sum())
    om_thermal.append(mid[0])
    lap_om.append((near - 4 * mid).sum() / h**2)
    om_formula.append(vorticity(x, y, main))
om, lap_om = np.array(om), np.array(lap_om)
scale = np.abs(om).max()
assert np.abs(ell**2 * lap_om - om).max() < 1e-2 * scale
assert np.abs(om_thermal).max() < 1e-2 * scale
assert np.abs(om - om_formula).max() < 1e-2 * scale

# largest vorticity must sit on the wall
ys = np.linspace(0, a, 11)
table = np.array([[abs(vorticity(x, y, main)) for y in ys]
                  for x in np.linspace(0, 2, 81)])
assert np.unravel_index(table.argmax(), table.shape)[1] == 10
wall_vort, mid_vort = table[:, -1].max(), table[:, 0].max()


# ---- midline flux and heat crossing the midline between 0 and x ----
def midline(x, m):
    return np.cos(np.outer(np.atleast_1d(x), k)) @ (weight * (m[1] + m[2]))


def crossed(x, m):
    return np.sin(np.outer(np.atleast_1d(x), k)) @ (
        weight * (m[1] + m[2]) / k)


scan = np.linspace(0.0, 6 * a, 601)


def first_reversal(m):
    v = midline(scan, m)
    assert v.min() < 0
    i = int(np.argmax(v < 0))
    return brentq(lambda x: midline(x, m)[0], scan[i - 1], scan[i])


# Fourier law: mode sum against convolution with the sech kernel
fourier = (k, 1 / np.cosh(k * a), np.zeros_like(k))
for x in (0.0, 0.4, 1.1):
    conv = quad(lambda u: profile(u) / np.cosh(np.pi * (x - u) / W) / W,
                -b, b)[0]
    assert abs(conv - midline(x, fourier)[0]) < 1e-9
assert midline(scan, fourier).min() > 0


# ---- critical width from merging of the two lowest real far-field roots ----
def best(lam):
    top = min(np.pi, np.sqrt(np.pi**2 / 4 + lam**2))
    s = np.linspace(np.pi / 2 + 1e-4, top - 1e-4, 20001)
    p = np.sqrt(lam**2 - s**2 + 0j)
    return np.max((p * np.tanh(p)).real + s * np.tan(s))


lam_c = brentq(best, 2.0, 4.0)
rev_below = first_reversal(modes(k, a / (0.9 * lam_c)))
assert midline(scan, modes(k, a / (1.1 * lam_c))).min() > 0

# ---- the vortex of the example ----
x0 = first_reversal(main)
excess = crossed(x0, main)[0] - 0.5
assert excess > 0


def over(x):
    return crossed(x, main)[0] - 0.5


x_in = brentq(over, 0.0, x0)
beyond = np.linspace(x0, x0 + 4 * a, 401)
lost = crossed(beyond, main) - 0.5 < 0
assert lost.any()
j = int(np.argmax(lost))
x_out = brentq(over, beyond[j - 1], beyond[j])
vals = midline(scan, main)
x_rev = scan[vals.argmin()]
rev = field(x_rev, 0.0, main)[:, 1]


# follow one streamline by arc length; add up both parts of circulation
def rhs(s, u):
    parts = field(u[0], u[1], main)
    total = parts.sum(axis=0)
    t = total / np.hypot(*total)
    return [t[0], t[1], parts[0] @ t, parts[1] @ t]


def up(s, u):
    return u[1]


def down(s, u):
    return u[1]


up.terminal, up.direction = True, 1
down.terminal, down.direction = True, -1
x_start = (x0 + x_out) / 2
state, loop_len = np.array([x_start, 0.0, 0.0, 0.0]), 0.0
x_turn = None
for event in (up, down):
    sol = solve_ivp(rhs, (0, 10), state, events=event, rtol=1e-8,
                    atol=1e-11, max_step=0.03)
    assert sol.status == 1
    state = sol.y[:, -1].copy()
    state[1] = 0.0
    loop_len += sol.t[-1]
    if x_turn is None:
        x_turn = state[0]
x_end, circ_T, circ_V = state[0], state[2], state[3]
assert abs(x_end - x_start) < 1e-4
assert circ_V > 0 and abs(circ_T) < 1e-3 * circ_V


# ---- temperature drop between contact centres ----
def drop(m):
    return 2 * np.sum(weight * m[1] * np.sinh(k * a) / k) * power / kappa


dT, dT_F = drop(main), drop(fourier)

# ---- neglected effects for the same numbers ----
slipping = modes(k, ell, path)
x0_slip = first_reversal(slipping)
excess_slip = crossed(x0_slip, slipping)[0] - 0.5
c11, c12, c44 = 320.0, 100.0, 120.0   # GPa, rough, cubic SrTiO3
soft = 2.0e-3                         # eV, rough soft-mode energy
flux = power / 1e-6                   # W/m^2 per (1/um)

print(f"temperature                         {temp:.1f} K")
print(f"phonon speed                        {speed / 1e3:.1f} km/s")
print(f"normal mean free path               {path_N:.2f} um")
print(f"resistive mean free path            {path_R:.2f} um")
print(f"combined mean free path             {path:.4f} um")
print(f"strip width W                       {W:.2f} um")
print(f"full contact width 2b               {2 * b:.2f} um")
print(f"heat current per depth              {power:.2f} W/m")
print(f"Debye heat capacity                 {heat_cap:.0f} J/(m^3 K)")
print(f"thermal conductivity                {kappa:.2f} W/(m K)")
print(f"viscous length ell                  {ell:.4f} um")
print(f"W/ell                               {W / ell:.3f}")
print(f"critical W/ell, no slip             {2 * lam_c:.3f}")
print(f"critical W at this ell              {2 * lam_c * ell:.3f} um")
print(f"reversal x/W at 0.9 critical W/ell  {rev_below / W:.3f}")
print(f"vortex centre x0                    {x0:.4f} um")
print(f"vortex inner edge on midline        {x_in:.4f} um")
print(f"vortex outer edge on midline        {x_out:.4f} um")
print(f"recirculating part of heat current  {100 * excess:.4f} %")
print(f"recirculating heat current          {excess * power * 1e3:.4f} mW/m")
print(f"midline flux at x=0, viscous law    {vals[0] * flux:.4e} W/m^2")
print(f"midline flux at x=0, Fourier law    "
      f"{midline(0, fourier)[0] * flux:.4e} W/m^2")
print(f"strongest reversed flux at x        {x_rev:.3f} um")
print(f"  total flux there                  {rev.sum() * flux:.4e} W/m^2")
print(f"  thermal part there                {rev[0] * flux:.4e} W/m^2")
print(f"  viscous part there                {rev[1] * flux:.4e} W/m^2")
print(f"  Fourier-law flux there            "
      f"{midline(x_rev, fourier)[0] * flux:.4e} W/m^2")
print(f"largest vorticity midline/wall      {mid_vort / wall_vort:.4f}")
print(f"streamline start x                  {x_start:.4f} um")
print(f"streamline other midline crossing   {x_turn:.4f} um")
print(f"streamline closing error            {abs(x_end - x_start):.1e} um")
print(f"streamline length                   {loop_len:.3f} um")
print(f"circulation, viscous part           {circ_V * power:.4e} W/m")
print(f"circulation, thermal part           {circ_T * power:.1e} W/m")
print(f"temperature drop, viscous law       {dT:.4f} K")
print(f"temperature drop, Fourier law       {dT_F:.4f} K")
print(f"neglected: path/W                   {path / W:.3f}")
print(f"neglected: path/contact width       {path / (2 * b):.3f}")
print(f"drag factor at K=pi/W, kinetic      {drag_kin:.4f}")
print(f"drag factor at K=pi/W, viscous law  {drag_gk:.4f}")
print(f"centre with slip length = path      {x0_slip:.4f} um")
print(f"recirculating part with that slip   {100 * excess_slip:.4f} %")
print(f"temperature drop / temperature      {100 * dT / temp:.2f} %")
print(f"kappa change if kappa ~ T^3         {300 * dT / temp:.1f} %")
print(f"transverse speed ratio (rough)      "
      f"{np.sqrt(2 * c44 / (c11 - c12)):.2f}")
print(f"long./transv. speed ratio (rough)   {np.sqrt(c11 / c44):.1f}")
print(f"soft mode energy / kT (rough)       "
      f"{soft * const.e / (kB * temp):.1f}")
print(f"phonon wavelength at energy 2.8 kT  "
      f"{2 * np.pi / (2.8 * wave) * 1e9:.1f} nm")
print("PASS")
```

Output:

```
temperature                         10.0 K
phonon speed                        5.0 km/s
normal mean free path               0.10 um
resistive mean free path            5.00 um
combined mean free path             0.0980 um
strip width W                       1.00 um
full contact width 2b               0.50 um
heat current per depth              0.50 W/m
Debye heat capacity                 978 J/(m^3 K)
thermal conductivity                8.15 W/(m K)
viscous length ell                  0.3131 um
W/ell                               3.194
critical W/ell, no slip             6.089
critical W at this ell              1.907 um
reversal x/W at 0.9 critical W/ell  1.933
vortex centre x0                    0.8410 um
vortex inner edge on midline        0.6387 um
vortex outer edge on midline        2.2362 um
recirculating part of heat current  0.6143 %
recirculating heat current          3.0714 mW/m
midline flux at x=0, viscous law    8.0721e+05 W/m^2
midline flux at x=0, Fourier law    4.8828e+05 W/m^2
strongest reversed flux at x        1.045 um
  total flux there                  -6.0389e+03 W/m^2
  thermal part there                -2.7982e+04 W/m^2
  viscous part there                2.1943e+04 W/m^2
  Fourier-law flux there            3.8387e+04 W/m^2
largest vorticity midline/wall      0.0200
streamline start x                  1.5386 um
streamline other midline crossing   0.6464 um
streamline closing error            8.1e-09 um
streamline length                   3.240 um
circulation, viscous part           3.2774e-02 W/m
circulation, thermal part           1.8e-10 W/m
temperature drop, viscous law       1.4284 K
temperature drop, Fourier law       0.1093 K
neglected: path/W                   0.098
neglected: path/contact width       0.196
drag factor at K=pi/W, kinetic      1.9475
drag factor at K=pi/W, viscous law  1.9676
centre with slip length = path      1.0259 um
recirculating part with that slip   0.3295 %
temperature drop / temperature      14.28 %
kappa change if kappa ~ T^3         42.9 %
transverse speed ratio (rough)      1.04
long./transv. speed ratio (rough)   1.6
soft mode energy / kT (rough)       2.3
phonon wavelength at energy 2.8 kT  8.6 nm
PASS
```
